\section*{Which gain limit follows from the base transport factor: $2L^2/W^2$ or $2L^2/W^2-1$?}

I have an npn transistor with base width $W$ and electron diffusion length $L$ in the base. My notes give the base transport factor as $\alpha_T=\operatorname{sech}(W/L)\approx 1-W^2/(2L^2)$ and say that recombination in the base keeps the current gain $\beta$ below $2L^2/W^2$. When I insert the approximate $\alpha_T$ into $\beta=\alpha/(1-\alpha)$ with a perfect emitter, I get $2L^2/W^2-1$ instead. Which of the two is right, and how does an imperfect emitter enter? The case I have to work out is a gold-doped silicon switching transistor with an electron lifetime of 10 ns and a base of 1 µm.

\section*{Answer}

The bound is $2L^2/W^2$. For a perfect emitter and a thin base the gain lies below it by $1/6$, not by 1. The difference comes from cutting off the series for $\alpha_T$ before dividing by the small quantity $1-\alpha_T$. The problems below build this up from the diffusion equation, add the emitter, and end with your transistor.

\textbf{Premises.} The transistor is one-dimensional and in steady state. The neutral base extends from $x=0$ at the emitter side to $x=W$ at the collector side. It is uniformly doped and free of electric field, and injection is low, so electrons move by diffusion with a constant $D$ and recombine with a constant lifetime $\tau$. The diffusion length is $L=\sqrt{D\tau}$, and I write $u=W/L$. The collector--base voltage is zero. Neither depletion region generates or recombines carriers.

\textbf{Signs.} The elementary charge is $q>0$. All current densities are counted as positive magnitudes in forward operation. For electrons in the base, $J_n$ is $q$ times the particle flux towards the collector.

\subsection*{Problem 1: the electron profile}

The emitter junction holds the excess electron density at $n(0)=n_0>0$. Find $n(x)$ in the base.

\textbf{Solution.} The particle flux is $-D\,dn/dx$. In steady state, the flux lost per unit length equals the recombination rate $n/\tau$:
\begin{equation}
D\frac{d^2n}{dx^2}=\frac{n}{\tau}
\qquad\Longrightarrow\qquad
\frac{d^2n}{dx^2}=\frac{n}{L^2}.
\end{equation}
At zero collector--base voltage the law of the junction gives the equilibrium density at the collector edge, so the excess vanishes there: $n(W)=0$.

Two independent solutions are $\sinh[(W-x)/L]$ and $\sinh(x/L)$. The first vanishes at $x=W$ and the second does not, so the second must be absent. The condition at $x=0$ fixes the remaining amplitude:
\begin{equation}
n(x)=n_0\,\frac{\sinh[(W-x)/L]}{\sinh(W/L)} .
\label{eq:profile}
\end{equation}

\subsection*{Problem 2: the base transport factor}

The base transport factor $\alpha_T$ is the electron current leaving the base at the collector, $J_{nC}$, divided by the electron current entering it at the emitter, $J_{nE}$. Calculate it.

\textbf{Solution.} Differentiating \eqref{eq:profile} gives the current at any point of the base:
\begin{equation}
J_n(x)=-qD\frac{dn}{dx}
=\frac{qDn_0}{L}\,\frac{\cosh[(W-x)/L]}{\sinh(W/L)} .
\end{equation}
At the two edges this becomes
\begin{equation}
J_{nE}=\frac{qDn_0}{L}\coth u,
\qquad
J_{nC}=\frac{qDn_0}{L}\,\frac{1}{\sinh u}.
\label{eq:edges}
\end{equation}
The common factor cancels in the ratio:
\begin{equation}
\alpha_T=\frac{J_{nC}}{J_{nE}}=\frac{1}{\cosh u}=\operatorname{sech}\frac{W}{L}.
\label{eq:alphaT}
\end{equation}
The density $n_0$ has dropped out, so at fixed $W$, $D$ and $\tau$ the factor $\alpha_T$ does not depend on the emitter voltage.

\subsection*{Problem 3: stored charge and transit time}

Let $Q$ be the magnitude of the excess electron charge stored in the base per unit area. Show that the current lost in the base is $Q/\tau$. Then find the transit time $t_B=Q/J_{nC}$ and its limit for a thin base.

\textbf{Solution.} Integrating the profile gives
\begin{equation}
Q=q\int_0^W n\,dx
=qn_0L\,\frac{\cosh u-1}{\sinh u}
=qn_0L\tanh\frac{u}{2}.
\end{equation}
The lost current follows from \eqref{eq:edges}:
\begin{equation}
J_{nE}-J_{nC}=\frac{qDn_0}{L}\,\frac{\cosh u-1}{\sinh u}
=\frac{D}{L^2}\,Q=\frac{Q}{\tau}.
\label{eq:loss}
\end{equation}
This is the statement that the stored electrons recombine at the rate $1/\tau$. Dividing $Q$ by $J_{nC}$ yields
\begin{equation}
t_B=\frac{Q}{J_{nC}}=\frac{L^2}{D}(\cosh u-1)=\tau(\cosh u-1).
\label{eq:tB}
\end{equation}
For $u\to0$ the bracket tends to $u^2/2$, and the lifetime cancels:
\begin{equation}
t_B\;\to\;\tau\,\frac{W^2}{2L^2}=\frac{W^2}{2D}\equiv\tau_B .
\end{equation}
The same limit can be read from the profile. It becomes the straight line $n_0(1-x/W)$, which stores the charge $qn_0W/2$ and carries the current $qDn_0/W$. The quotient of the two is $W^2/(2D)$.

\subsection*{Problem 4: the gain with a perfect emitter}

Suppose that the emitter current consists of electrons alone. Then $\alpha=\alpha_T$, and the gain is $\beta_T=\alpha_T/(1-\alpha_T)$. Find $\beta_T$, prove that it lies below $2L^2/W^2$, and explain the stray $-1$ in the question.

\textbf{Solution.} It helps to work with the reciprocal, because $1/\beta_T=1/\alpha_T-1$ contains $\cosh u$ itself and not its inverse:
\begin{equation}
\frac{1}{\beta_T}=\cosh u-1=\frac{t_B}{\tau}.
\label{eq:betaT}
\end{equation}
The gain is thus the lifetime divided by the transit time. The power series of the hyperbolic cosine is
\begin{equation}
\cosh u-1=\frac{u^2}{2}+\frac{u^4}{24}+\dots
\end{equation}
All its terms are positive, so $\cosh u-1>u^2/2$ for every $u>0$. Taking reciprocals gives the bound
\begin{equation}
\beta_T<\frac{2}{u^2}=\frac{2L^2}{W^2}=\frac{\tau}{\tau_B}.
\label{eq:bound}
\end{equation}
The proof did not use a small $u$, so the bound holds for any ratio $W/L$ within the premises.

For a thin base the distance from the bound follows from the next term of the series:
\begin{equation}
\beta_T=\frac{2}{u^2}\left[1+\frac{u^2}{12}+O(u^4)\right]^{-1}
=\frac{2}{u^2}-\frac16+O(u^2).
\end{equation}

Now take the route in the question. The series of the transport factor is
\begin{equation}
\alpha_T=1-\frac{u^2}{2}+\frac{5u^4}{24}+O(u^6)
=1-\frac{\tau_B}{\tau}+O(u^4).
\end{equation}
Stopping after $u^2/2$ and inserting the result into $\alpha_T/(1-\alpha_T)$ gives
\begin{equation}
\frac{1-u^2/2}{u^2/2}=\frac{2}{u^2}-1 .
\end{equation}
The dropped term $5u^4/24$ is small in $\alpha_T$, but it also sits in the denominator $1-\alpha_T$, which is itself of order $u^2$. There it raises the quotient by
\begin{equation}
\frac{5u^4/24}{(u^2/2)^2}=\frac56
\end{equation}
to leading order. Adding this to $-1$ restores the correct constant $-1/6$. The truncated $\alpha_T$ therefore gives the leading term $2/u^2$ correctly, but not the constant behind it.

\subsection*{Problem 5: adding the emitter}

Holes injected from the base into the emitter carry a current $J_{pE}$. The emitter efficiency is $\gamma=J_{nE}/(J_{nE}+J_{pE})$. Define $\beta_\gamma=\gamma/(1-\gamma)$ and find the gain $\beta=J_C/J_B$.

\textbf{Solution.} From its definition, $\beta_\gamma=J_{nE}/J_{pE}$, and hence $1/\gamma=1+1/\beta_\gamma$. At zero collector--base voltage no excess holes are injected into the collector, so $J_C=J_{nC}$. The ratio of collector to emitter current is then
\begin{equation}
\alpha=\frac{J_{nC}}{J_{nE}+J_{pE}}
=\frac{J_{nE}}{J_{nE}+J_{pE}}\,\frac{J_{nC}}{J_{nE}}
=\gamma\alpha_T .
\end{equation}
The base current is $J_B=J_E-J_C$, so $\beta=\alpha/(1-\alpha)$ and $1/\beta=1/\alpha-1$. Inserting the two factors gives
\begin{equation}
\frac1\beta=\left(1+\frac{1}{\beta_\gamma}\right)\cosh u-1
=(\cosh u-1)+\frac{\cosh u}{\beta_\gamma}.
\label{eq:full}
\end{equation}
Each term is one part of the base current divided by $J_C$. The first is the recombination current $Q/\tau$ from \eqref{eq:loss}. The second is the hole current $J_{pE}$, because $J_{pE}/J_{nC}=(J_{pE}/J_{nE})(J_{nE}/J_{nC})=\cosh u/\beta_\gamma$.

For a thin base, $\cosh u-1$ becomes $u^2/2$ and the factor $\cosh u$ in the second term becomes 1:
\begin{equation}
\frac1\beta\approx\frac{1}{\beta_\gamma}+\frac{W^2}{2L^2}.
\label{eq:sum}
\end{equation}
Both replacements make the right-hand side smaller, so \eqref{eq:sum} overestimates the gain. The second term of \eqref{eq:full} is positive for any finite $\beta_\gamma$. Dropping it leaves \eqref{eq:betaT}, and with \eqref{eq:bound} the bounds line up:
\begin{equation}
\beta<\beta_T<\frac{2L^2}{W^2}.
\end{equation}
Improving the emitter can raise $\beta$ towards $\beta_T$, but not beyond it.

\subsection*{Problem 6: when is the gain limited by recombination?}

Call the gain recombination-limited when more than half of the base current feeds recombination in the base. For a given $\beta_\gamma>1$, find the lifetime $\tau_\times$ at which this regime begins.

\textbf{Solution.} The ratio of the two terms in \eqref{eq:full} is
\begin{equation}
\frac{\cosh u-1}{\cosh u/\beta_\gamma}=\beta_\gamma(1-\alpha_T).
\end{equation}
The gain is recombination-limited when this ratio exceeds 1, that is, when the lost fraction $1-\alpha_T$ exceeds $1/\beta_\gamma$. At fixed $W$, $D$ and $\beta_\gamma$ a shorter lifetime means a larger $u$ and a larger ratio, so the regime lies at $\tau<\tau_\times$. The boundary is at $\cosh u=\beta_\gamma/(\beta_\gamma-1)$. With $u^2=W^2/(D\tau)$ this gives
\begin{equation}
\tau_\times=\frac{W^2}{D\,\operatorname{arcosh}^2[\beta_\gamma/(\beta_\gamma-1)]}.
\label{eq:cross}
\end{equation}
For large $\beta_\gamma$ the boundary moves to $u^2/2\approx1/\beta_\gamma$, and then $\tau_\times\approx\beta_\gamma\tau_B$. A more efficient emitter thus makes the gain sensitive to recombination at longer lifetimes.

\subsection*{Problem 7: the gold-doped switching transistor}

The data are $\tau=10$ ns and $W=1$ µm. Two more parameters are needed, and I assume them for a model transistor: an electron diffusion constant $D=20\ \mathrm{cm^2/s}$ and an emitter with $\beta_\gamma=100$. The gold enters the model through $\tau$ alone.

(a) Find $L$, $\alpha_T$ and the upper bound on the gain. (b) Find $\beta$ and decide whether it is recombination-limited. (c) How does $\beta$ change with the lifetime? (d) What would it take to reach a gain of 50?

\textbf{Solution (a).} The diffusion length is $L=\sqrt{D\tau}=4.47$ µm, so $u=W/L=0.224$. The transport factor \eqref{eq:alphaT} is
\begin{equation}
\alpha_T=\operatorname{sech}(0.224)=0.9755,
\end{equation}
which means that 2.45\% of the injected electrons recombine in the base. The thin-base transit time is $\tau_B=W^2/(2D)=0.250$ ns, and the bound is
\begin{equation}
\frac{2L^2}{W^2}=\frac{\tau}{\tau_B}=40.0.
\end{equation}
With a perfect emitter, \eqref{eq:betaT} gives $\beta_T=39.8$. The truncated transport factor would have given 39.0.

\textbf{Solution (b).} The two terms of \eqref{eq:full} are
\begin{equation}
\cosh u-1=0.0251,
\qquad
\frac{\cosh u}{\beta_\gamma}=0.0103.
\end{equation}
Their sum is $1/\beta$, so
\begin{equation}
\beta=28.3.
\end{equation}
The thin-base sum \eqref{eq:sum} gives 28.6, which is higher, as Problem 5 requires. Recombination takes 71.0\% of the base current, so the gain is recombination-limited. Equation \eqref{eq:cross} agrees: the regime begins at $\tau_\times=24.8$ ns, and the given lifetime is shorter.

\textbf{Solution (c).} Keep $W$, $D$ and $\beta_\gamma$ fixed and let the lifetime take two further assumed values, one on each side of the given one:

\begin{center}
\begin{tabular}{ccc}
$\tau$ (ns) & $2L^2/W^2$ & $\beta$ \\
\hline
1 & 4.00 & 3.66 \\
10 & 40.0 & 28.3 \\
100 & 400 & 79.8
\end{tabular}
\end{center}

The bound is proportional to $\tau$. In the first row the gain lies close below the bound. In the last row it lies far below the bound, because there the hole current into the emitter takes most of the base current. As $\tau\to\infty$, \eqref{eq:full} gives $\beta\to\beta_\gamma$.

\textbf{Solution (d).} A gain of 50 exceeds the bound found in (a), so at this base width and lifetime and the assumed $D$ no improvement of the emitter can reach it. If $D$ is kept, $W$ or $\tau$ has to change. Solving \eqref{eq:full} for $u$ gives
\begin{equation}
\cosh u=\frac{1+1/\beta}{1+1/\beta_\gamma},
\end{equation}
which has a solution $u>0$ when $\beta<\beta_\gamma$. With $\beta_\gamma=100$ and the desired gain, $u=0.141$. Two ways to obtain this value at the assumed $D$ are:
\begin{itemize}
\item Keep the lifetime and thin the base to $W=uL=0.629$ µm.
\item Keep the base width and lengthen the lifetime to $\tau=W^2/(Du^2)=25.3$ ns.
\end{itemize}

For your transistor, then, the model gives a gain of 28.3, below the recombination bound $2L^2/W^2=40.0$. Both numbers rest on the assumed $D$, and the gain also rests on the assumed $\beta_\gamma$.